# How Far Tip-Induced Band Bending Widens the Apparent Gap in dI/dV: a numerical check

```python
"""Tip-induced band bending and the apparent gap in tunnelling spectroscopy.

Result under test, for an n-type sample without surface charge:
  sqrt(phi) = sqrt(B + U) - sqrt(B),  B = e N eps_r d^2 / (2 eps_0),
  phi_c = w^2 / (4 B) at the conduction onset, w = tip work function - affinity,
  apparent gap = true gap + phi_c - phi_v.
phi: upward surface band bending (eV); U: total tip-sample potential energy
difference (eV); N: donor density; d: vacuum gap; phi_c, phi_v: bending at the
conduction and valence onsets. An onset means that the tip Fermi level meets
the band edge at the surface. Mobile electrons add P/N to phi_c, P = pressure.
Lengths are in nm, energies in eV, densities in nm^-3 inside the program.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import expit

# Round model parameters, rough values in the regime of n-type GaAs(110)
true_gap, affinity, tip_work = 1.4, 4.1, 4.5
eps_r, mass, light_hole_mass = 13.0, 0.07, 0.08
donors, vacuum_gap, temperature = 1e-3, 1.0, 300.0

kT = const.k * temperature / const.e
e_over_eps0 = const.e / const.epsilon_0 * 1e9
coupling = e_over_eps0 / eps_r
hbar2_2m0 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
hbar2_2m = hbar2_2m0 / mass
band_density = 2 * (kT / (4 * np.pi * hbar2_2m))**1.5
drop_c = tip_work - affinity
drop_v = drop_c - true_gap

# Fermi-Dirac integrals by the trapezoidal rule in t = sqrt(energy/kT)
t_step = 0.1
t_nodes = t_step * np.arange(1, 101)


def electron_density(level):
    """Density and its derivative for a Fermi level measured from the band edge."""
    f = expit(np.asarray(level)[..., None] / kT - t_nodes**2)
    pre = band_density * 4 / np.sqrt(np.pi) * t_step
    return pre * (f @ t_nodes**2), pre * ((f * (1 - f)) @ t_nodes**2) / kT


def electron_pressure(level):
    f = expit(level / kT - t_nodes**2)
    pre = band_density * kT * 8 / (3 * np.sqrt(np.pi)) * t_step
    return pre * (f @ t_nodes**4)


def bulk_level(density):
    return brentq(lambda m: electron_density(m)[0] - density, -0.5, 0.5, xtol=1e-13)


def stretched(length, count):
    s = np.linspace(0, 1, count + 1)
    return length * np.sinh(4 * s) / np.sinh(4)


def chain_matrix(links, end_link=0.0):
    diagonal = np.r_[0.0, links] + np.r_[links, end_link]
    return sp.csr_matrix(np.diag(diagonal) - np.diag(links, 1) - np.diag(links, -1))


def make_solver(density=donors, gap=vacuum_gap, radius=np.inf, nr=1, nz=400):
    """Finite-volume Poisson solver; nr=1 is planar, otherwise axisymmetric."""
    level = bulk_level(density)
    z = stretched(150.0, nz)
    dz = np.diff(z)
    width = np.r_[dz[0] / 2, (dz[:-1] + dz[1:]) / 2]
    edges = stretched(200.0, nr)
    centres = (edges[1:] + edges[:-1]) / 2
    area = (edges[1:]**2 - edges[:-1]**2) / 2
    if nr == 1:
        centres = np.array([0.0])
    radial = chain_matrix(edges[1:-1] / np.diff(centres))
    depth = chain_matrix(1 / dz[:-1], 1 / dz[-1])
    stiffness = (sp.kron(radial, sp.diags(width))
                 + sp.kron(sp.diags(area), depth)).tocsc()
    volume = np.outer(area, width).ravel()
    vacuum = np.zeros((nr, nz))
    vacuum[:, 0] = area / (eps_r * (gap + centres**2 / (2 * radius)))
    vacuum = vacuum.ravel()
    state = {"phi": np.zeros(nr * nz)}

    def solve(bias):
        total = bias + drop_c + level
        phi = state["phi"].copy()
        for _ in range(200):
            n, dn = electron_density(level - phi)
            residual = (stiffness @ phi + vacuum * (phi - total)
                        + coupling * volume * (density - n))
            jacobian = stiffness + sp.diags(vacuum + coupling * volume * dn)
            step = spsolve(jacobian.tocsc(), -residual)
            phi += step
            if np.max(np.abs(step)) < 1e-8:
                state["phi"] = phi
                return phi.reshape(nr, nz)
        raise RuntimeError("Poisson iteration did not converge")

    return solve, level, z[:-1]


def onset(solver, level, band, tol=1e-7):
    """Bias at which the tip Fermi level meets the surface band edge."""
    edge = -level if band == "c" else -level - true_gap
    low, high = (edge, edge + 1.2) if band == "c" else (edge - 1.0, edge)
    bias = brentq(lambda v: v - edge - solver(v)[0, 0], low, high, xtol=tol)
    return bias, bias - edge


# Planar model: onsets from their definition
planar, mu, depth_nodes = make_solver()
bias_c, bend_c = onset(planar, mu, "c")
bias_v, bend_v = onset(planar, mu, "v")
profile_v = planar(bias_v)[0]
apparent_gap = bias_c - bias_v

# Closed forms
B = e_over_eps0 * donors * eps_r * vacuum_gap**2 / 2
pressure_shift = electron_pressure(mu) / donors
depletion_c = drop_c**2 / (4 * B)
corrected_c = depletion_c + pressure_shift


def depletion_bending(total):
    return (np.sqrt(B + total) - np.sqrt(B))**2


def first_integral_mismatch(phi):
    field = drop_v / (vacuum_gap * eps_r)
    return (donors * phi - electron_pressure(mu) + electron_pressure(mu - phi)
            - field**2 / (2 * coupling))


accumulation_v = brentq(first_integral_mismatch, -1.0, -1e-3)
assert abs(bend_c - corrected_c) < 1e-3
assert abs(bend_v - accumulation_v) < 1e-3
assert abs(apparent_gap - (true_gap + corrected_c - accumulation_v)) < 2e-3
assert bias_c > 0 and bend_c < true_gap

flat_bias = -drop_c - mu
assert abs(planar(flat_bias)[0, 0]) < 1e-6
bending_table = []
for v in (0.0, 0.5, 1.0):
    numerical = planar(v)[0, 0]
    total = v + drop_c + mu
    simple = depletion_bending(total)
    refined = depletion_bending(total - pressure_shift) + pressure_shift
    assert abs(numerical - refined) < 2e-3
    assert abs(numerical - simple) < pressure_shift
    bending_table.append((v, simple, numerical))
slope_numerical = (planar(bias_c + 0.01)[0, 0] - planar(bias_c - 0.01)[0, 0]) / 0.02
total_c = bias_c + drop_c + mu - pressure_shift
slope_formula = 1 - np.sqrt(B / (B + total_c))
assert abs(slope_numerical - slope_formula) < 2e-3

# The doping and distance law on a second case
other, other_mu, _ = make_solver(density=2e-3, gap=0.8)
other_bend = onset(other, other_mu, "c")[1]
other_B = e_over_eps0 * 2e-3 * eps_r * 0.8**2 / 2
other_formula = drop_c**2 / (4 * other_B) + electron_pressure(other_mu) / 2e-3
assert abs(other_bend - other_formula) < 1e-3

# Finite tip radius, with the local vacuum height of a paraboloid
flat_tip, _, _ = make_solver(radius=1e9, nr=12, nz=60)
assert abs(onset(flat_tip, mu, "c", 1e-4)[1] - bend_c) < 3e-3
tip20, _, _ = make_solver(radius=20.0, nr=36, nz=48)
tip20_c = onset(tip20, mu, "c", 1e-4)[1]
tip20_fine, _, _ = make_solver(radius=20.0, nr=54, nz=72)
tip20_c_fine = onset(tip20_fine, mu, "c", 1e-4)[1]
tip20_v = onset(tip20, mu, "v", 1e-4)[1]
tip100, _, _ = make_solver(radius=100.0, nr=36, nz=48)
tip100_c = onset(tip100, mu, "c", 1e-4)[1]
assert abs(tip20_c - tip20_c_fine) < 0.01
assert tip20_c_fine < tip100_c < bend_c

# Tunnelling through the depletion layer below the surface band edge
E00 = np.sqrt(hbar2_2m * coupling * donors / 2)


def layer_exponent(phi, energy):
    root = np.sqrt(1 - energy / phi)
    return phi / E00 * (root - energy / phi * np.arctanh(root))


width_c = np.sqrt(2 * depletion_c / (coupling * donors))
test_energy = 0.3 * depletion_c
turning = width_c * (1 - np.sqrt(0.3))
direct_exponent = quad(lambda z: 2 * np.sqrt(max(
    depletion_c * (1 - z / width_c)**2 - test_energy, 0) / hbar2_2m), 0, turning)[0]
assert abs(direct_exponent / layer_exponent(depletion_c, test_energy) - 1) < 1e-5


def bend_below(delta):
    return (drop_c - delta)**2 / (4 * B)


delta_max = brentq(lambda s: bend_below(s) - s, 0, drop_c)
delta_tenth = brentq(lambda s: layer_exponent(bend_below(s), bend_below(s) - s)
                     - np.log(10), 1e-6, delta_max - 1e-6)
early_shift = bend_below(delta_tenth) - delta_tenth
assert early_shift < depletion_c


def quantum_bending(length, count):
    """Schroedinger-Poisson accumulation layer at the valence-onset field."""
    h = length / count
    z = h * np.arange(count)
    kinetic = hbar2_2m / h**2
    states_2d = 1 / (2 * np.pi * hbar2_2m)
    volume = np.full(count, h)
    volume[0] = h / 2
    main = np.full(count, -2 / h)
    main[0] = -1 / h
    surface_slope = -drop_v / (vacuum_gap * eps_r)
    phi = bend_v * np.exp(-z / 4)
    for _ in range(150):
        diagonal = 2 * kinetic + phi[1:]
        diagonal[-1] -= kinetic
        energies, waves = eigh_tridiagonal(
            diagonal, np.full(count - 2, -kinetic), select="v",
            select_range=(-3.0, mu + 0.6))
        weight = waves**2 / h
        old = phi.copy()
        for _ in range(80):
            x = (mu - energies[None, :] - (phi - old)[1:, None]) / kT
            n = np.r_[0.0, states_2d * kT * (weight * np.logaddexp(0, x)).sum(1)]
            dn = np.r_[0.0, states_2d * (weight * expit(x)).sum(1)]
            residual = main * phi - coupling * volume * (donors - n)
            residual[:-1] += phi[1:] / h
            residual[1:] += phi[:-1] / h
            residual[0] -= surface_slope
            bands = np.full((3, count), 1 / h)
            bands[1] = main - coupling * volume * dn
            step = solve_banded((1, 1), bands, -residual)
            phi = phi + step
            if np.max(np.abs(step)) < 1e-9:
                break
        else:
            raise RuntimeError("inner quantum iteration did not converge")
        if np.max(np.abs(phi - old)) < 1e-6:
            return phi[0], phi[count // 2]
    raise RuntimeError("Schroedinger-Poisson iteration did not converge")


quantum_v, middle = quantum_bending(60.0, 300)
quantum_v_fine, middle_fine = quantum_bending(80.0, 800)
assert max(abs(middle), abs(middle_fine)) < 0.005
assert abs(quantum_v - quantum_v_fine) < 0.01

# Other sizes
leak_exponent = 2 * trapezoid(np.sqrt(np.abs(profile_v)
                              / (hbar2_2m0 / light_hole_mass)), depth_nodes)
surface_kinetic = mu - bend_v
nonparabolic_factor = (1 + surface_kinetic / true_gap)**1.5
field_c = drop_c / (vacuum_gap * eps_r)
accumulated_sheet = abs(drop_v) / (vacuum_gap * e_over_eps0)

print("INPUT (rough values, n-GaAs(110) regime)")
print(f"true gap {true_gap:.2f} eV; affinity {affinity:.2f} eV")
print(f"tip work function {tip_work:.2f} eV; eps_r {eps_r:.1f}")
print(f"electron mass {mass:.2f} m_e; light hole {light_hole_mass:.2f} m_e")
print(f"donors {donors*1e21:.2e} cm^-3; vacuum gap {vacuum_gap:.2f} nm")
print(f"temperature {temperature:.0f} K; kT {kT:.4f} eV")
print("PLANAR MODEL")
print(f"bulk Fermi level above band edge {mu:.4f} eV")
print(f"flat-band sample bias {flat_bias:.4f} V")
print(f"B {B:.4f} eV; vacuum drop at c onset {drop_c:.3f} eV")
print(f"vacuum drop at v onset {drop_v:.3f} eV")
for v, simple, numerical in bending_table:
    print(f"bias {v:.1f} V: depletion {simple:.4f}, Poisson {numerical:.4f} eV")
print(f"c-onset bending, depletion formula {depletion_c:.4f} eV")
print(f"electron pressure correction P/N {pressure_shift:.4f} eV")
print(f"c-onset bending, corrected formula {corrected_c:.4f} eV")
print(f"c-onset bending, Poisson {bend_c:.4f} eV")
print(f"v-onset bending, first integral {accumulation_v:.4f} eV")
print(f"v-onset bending, Poisson {bend_v:.4f} eV")
print(f"onset biases: c {bias_c:.4f} V, v {bias_v:.4f} V")
print(f"apparent gap, depletion only {true_gap+depletion_c:.3f} eV")
print(f"apparent gap, full planar Poisson {apparent_gap:.3f} eV")
print(f"planar gap overestimate {apparent_gap-true_gap:.3f} eV")
print(f"d(bending)/d(eV) at c onset {slope_numerical:.3f}")
print(f"second case 2e18 cm^-3, 0.8 nm: Poisson {other_bend:.4f} eV")
print(f"second case, corrected formula {other_formula:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"depletion width at c onset {width_c:.2f} nm")
print(f"c-onset bending, tip radius 20 nm {tip20_c_fine:.3f} eV")
print(f"mesh shift for that value {tip20_c_fine-tip20_c:+.4f} eV")
print(f"c-onset bending, tip radius 100 nm {tip100_c:.3f} eV")
print(f"v-onset bending, tip radius 20 nm {tip20_v:.3f} eV")
print(f"gap overestimate, radius 20 nm {tip20_c_fine-tip20_v:.3f} eV")
print(f"depletion tunnelling energy E00 {E00:.4f} eV")
print(f"layer transmission at bulk edge {np.exp(-depletion_c/E00):.1e}")
print(f"level below surface edge at T=0.1: {delta_tenth:.3f} eV")
print(f"bending at that bias {bend_below(delta_tenth):.3f} eV")
print(f"c-onset shift if T=0.1 is detected {early_shift:.3f} eV")
print(f"v-onset bending, quantum layer {quantum_v_fine:.3f} eV")
print(f"quantum mesh and box shift {quantum_v_fine-quantum_v:+.4f} eV")
print(f"light-hole leak exponent at v onset {leak_exponent:.2f}")
print(f"light-hole leak transmission {np.exp(-leak_exponent):.1e}")
print(f"nonparabolic density factor {nonparabolic_factor:.2f}")
print(f"accumulated sheet density {accumulated_sheet*1e14:.2e} cm^-2")
print(f"depleted sheet density {donors*width_c*1e14:.2e} cm^-2")
print(f"donors in a cube of depletion width {donors*width_c**3:.1f}")
print(f"semiconductor field at c onset {field_c*10:.3f} MV/cm")
print(f"thermal width 3.5 kT {3.5*kT:.3f} eV")
print(f"doping where c bending = gap {donors*1e21*depletion_c/true_gap:.2e} cm^-3")
print("checks complete")
```

Printed output:

```
INPUT (rough values, n-GaAs(110) regime)
true gap 1.40 eV; affinity 4.10 eV
tip work function 4.50 eV; eps_r 13.0
electron mass 0.07 m_e; light hole 0.08 m_e
donors 1.00e+18 cm^-3; vacuum gap 1.00 nm
temperature 300 K; kT 0.0259 eV
PLANAR MODEL
bulk Fermi level above band edge 0.0389 eV
flat-band sample bias -0.4389 V
B 0.1176 eV; vacuum drop at c onset 0.400 eV
vacuum drop at v onset -1.000 eV
bias 0.0 V: depletion 0.1625, Poisson 0.1789 eV
bias 0.5 V: depletion 0.4691, Poisson 0.4810 eV
bias 1.0 V: depletion 0.8184, Poisson 0.8282 eV
c-onset bending, depletion formula 0.3401 eV
electron pressure correction P/N 0.0353 eV
c-onset bending, corrected formula 0.3754 eV
c-onset bending, Poisson 0.3754 eV
v-onset bending, first integral -0.3081 eV
v-onset bending, Poisson -0.3081 eV
onset biases: c 0.3365 V, v -1.7471 V
apparent gap, depletion only 1.740 eV
apparent gap, full planar Poisson 2.084 eV
planar gap overestimate 0.684 eV
d(bending)/d(eV) at c onset 0.630
second case 2e18 cm^-3, 0.8 nm: Poisson 0.3098 eV
second case, corrected formula 0.3098 eV
NEGLECTED EFFECTS
depletion width at c onset 22.11 nm
c-onset bending, tip radius 20 nm 0.137 eV
mesh shift for that value +0.0002 eV
c-onset bending, tip radius 100 nm 0.213 eV
v-onset bending, tip radius 20 nm -0.246 eV
gap overestimate, radius 20 nm 0.384 eV
depletion tunnelling energy E00 0.0195 eV
layer transmission at bulk edge 2.6e-08
level below surface edge at T=0.1: 0.091 eV
bending at that bias 0.203 eV
c-onset shift if T=0.1 is detected 0.113 eV
v-onset bending, quantum layer -0.427 eV
quantum mesh and box shift -0.0001 eV
light-hole leak exponent at v onset 15.78
light-hole leak transmission 1.4e-07
nonparabolic density factor 1.39
accumulated sheet density 5.53e+12 cm^-2
depleted sheet density 2.21e+12 cm^-2
donors in a cube of depletion width 10.8
semiconductor field at c onset 0.308 MV/cm
thermal width 3.5 kT 0.090 eV
doping where c bending = gap 2.43e+17 cm^-3
checks complete
```
